\section*{Solution: number fluctuations in a one-variable generation--recombination system}

\subsection*{Part (a). Premises and master equation}

Let $N(t)\in\{0,1,2,\dots\}$ be the number of carriers of one kind in a sample. A prime denotes a derivative with respect to the argument, a subscript $0$ on a rate denotes its value at $N_0$, and angle brackets denote an average over the distribution of $N$. The premises are as follows.

\begin{enumerate}
\item In a short time $dt$ the number rises by one with probability $g(N)\,dt$ and falls by one with probability $r(N)\,dt$. All other changes have probability $o(dt)$. The total rates $g$ and $r$ depend on the present value of $N$ and on nothing else that varies in time.
\item $r(0)=0$, $r(N)>0$ for $N\ge1$, and $g(N)>0$ for $N\ge0$. Both rates grow no faster than a power of $N$.
\item The system is large. With a dimensionless size parameter $\Omega$ and $x=N/\Omega$,
\begin{equation}
g(N)=\Omega\,\gamma(x)+O(1),\qquad r(N)=\Omega\,\rho(x)+O(1)
\label{eq:scale}
\end{equation}
near a point $x_0>0$, where $\gamma$ and $\rho$ are smooth and positive, $\gamma(x_0)=\rho(x_0)$ and $\rho'(x_0)>\gamma'(x_0)$.
\item Away from $x_0$ the ratio of the rates drives $N$ back. For each small $\delta>0$ there is a $c>0$ such that, for large $\Omega$, $g(k-1)/r(k)\ge e^{c}$ when $1\le k\le(x_0-\delta)\Omega$, and $g(k-1)/r(k)\le e^{-c}$ when $k\ge(x_0+\delta)\Omega$.
\end{enumerate}

Thermal equilibrium is not among the premises. The rate $g$ may be a sum over several generation processes, and $r$ a sum over several recombination processes.

The probability $P(N,t)$ gains from the two neighbouring states and loses to them. With $P(-1,t)=0$,
\begin{equation}
\frac{\partial P(N)}{\partial t}=g(N-1)P(N-1)+r(N+1)P(N+1)-\left[g(N)+r(N)\right]P(N).
\label{eq:master}
\end{equation}

\subsection*{Part (b). Stationary law}

Define the net probability flux from $N-1$ to $N$,
\begin{equation}
J(N)=g(N-1)P(N-1)-r(N)P(N).
\label{eq:flux}
\end{equation}
Equation \eqref{eq:master} then reads
\begin{equation}
\frac{\partial P(N)}{\partial t}=J(N)-J(N+1).
\label{eq:cont}
\end{equation}
In the stationary state the left side vanishes, so $J(N+1)=J(N)$ for every $N\ge0$, and $J$ has one common value. At the lower end $J(0)=0$, because $P(-1)=0$ and $r(0)=0$. Hence $J(N)=0$ for all $N$:
\begin{equation}
r(N)P(N)=g(N-1)P(N-1),\qquad N\ge1.
\label{eq:balance}
\end{equation}
This balance follows from the single chain of states and its closed end. It concerns the total rates; a single process and its reverse need not balance. Repeated use of \eqref{eq:balance} gives
\begin{equation}
\boxed{\;P(N)=P(0)\prod_{k=1}^{N}\frac{g(k-1)}{r(k)}\;}
\label{eq:product}
\end{equation}
The constant $P(0)$ follows from $\sum_N P(N)=1$. The sum converges because, by premise 4, successive terms shrink at least by the factor $e^{-c}$ at large $N$.

\subsection*{Part (c). Gaussian form for a large system}

Put $N_0=\Omega x_0$, so that to leading order $g(N_0)=r(N_0)$. Let $N_*$ be the integer nearest to $N_0$. From \eqref{eq:product}, for $m>0$,
\begin{equation}
\ln\frac{P(N_*+m)}{P(N_*)}=\sum_{j=1}^{m}\ln\frac{g(N_*+j-1)}{r(N_*+j)}.
\label{eq:logsum}
\end{equation}
Let $\varphi(x)=\ln[\gamma(x)/\rho(x)]$. By \eqref{eq:scale}, and because a shift of $N$ by one changes $x$ by $1/\Omega$, each term equals $\varphi\big((N_*+j)/\Omega\big)+O(1/\Omega)$ near $x_0$. At $x_0$ we have $\varphi=0$ and
\begin{equation}
\varphi'(x_0)=\frac{\gamma'(x_0)}{\gamma(x_0)}-\frac{\rho'(x_0)}{\rho(x_0)}
=-\frac{\rho'(x_0)-\gamma'(x_0)}{\gamma(x_0)}\equiv-\frac1s ,\qquad s>0.
\label{eq:slope}
\end{equation}
Since $N_*-N_0=O(1)$, a Taylor expansion gives for the $j$-th term
\begin{equation}
-\frac{j}{s\Omega}+O\!\left(\frac1\Omega\right)+O\!\left(\frac{j^2}{\Omega^2}\right).
\end{equation}
With $\sum_{j=1}^m j=m^2/2+m/2$ the sum becomes
\begin{equation}
\ln\frac{P(N_*+m)}{P(N_*)}=-\frac{m^2}{2s\Omega}+O\!\left(\frac{m}{\Omega}\right)+O\!\left(\frac{m^3}{\Omega^2}\right).
\label{eq:quad}
\end{equation}
For $m<0$ one sums the negatives of the logarithms over the steps between $N_*+m$ and $N_*$; the result is \eqref{eq:quad} with $|m|$ in the error terms. For $m=\xi\sqrt\Omega$ with fixed $\xi$ both error terms are $O(\Omega^{-1/2})$, and the ratio of probabilities tends to $e^{-\xi^2/2s}$.

The second moment also requires control of the tails. Choose $\delta$ so small that $|\varphi(x)|\ge|x-x_0|/(2s)$ for $|x-x_0|\le2\delta$, with the sign of $\varphi$ opposite to that of $x-x_0$. The same summation then yields, for $|m|\le\delta\Omega$ and a constant $K$,
\begin{equation}
\frac{P(N_*+m)}{P(N_*)}\le K\,e^{-m^2/(4s\Omega)} .
\end{equation}
This bound is summable after multiplication by $m^2$, so dominated convergence permits the limit inside the sums over this range. At its edges the ratio is at most of order $e^{-\delta^2\Omega/4s}$, and beyond them it keeps falling geometrically by premise 4. The outer part of the second moment therefore vanishes exponentially with $\Omega$. Sums over $m$ become Gaussian integrals, and
\begin{equation}
P(N)\simeq\frac{1}{\sqrt{2\pi\sigma^2}}\exp\!\left[-\frac{(N-N_0)^2}{2\sigma^2}\right],\qquad \sigma^2=s\,\Omega .
\label{eq:gauss}
\end{equation}
By \eqref{eq:scale}, $\Omega\gamma(x_0)$ is $g_0$ to leading order. In the same order the slopes with respect to $N$ are $g'_0=\gamma'(x_0)$ and $r'_0=\rho'(x_0)$. Equation \eqref{eq:slope} thus gives, with $\delta N=N-\langle N\rangle$,
\begin{equation}
\boxed{\;\langle\delta N^2\rangle=\frac{g(N_0)}{r'(N_0)-g'(N_0)}\;}
\label{eq:burgess}
\end{equation}
Replacing $N_0$ by $\langle N\rangle$ does not alter this order, since the limiting Gaussian is centred and $\langle N\rangle-N_0$ is $o(\sqrt\Omega)$.

\emph{Check by moments.} Summing \eqref{eq:balance} over $N$ gives $\langle r\rangle=\langle g\rangle$. Multiplying it by $N$ first gives $\langle Nr\rangle=\langle(N+1)g\rangle$. Subtracting $\langle N\rangle\langle r-g\rangle=0$ from the second relation leaves
\begin{equation}
\langle\delta N\,(r-g)\rangle=\langle g\rangle .
\label{eq:moment}
\end{equation}
For a narrow distribution $r-g=(r'_0-g'_0)\,\delta N$ and $\langle g\rangle=g_0$ to leading order, and \eqref{eq:burgess} follows again.

\subsection*{Part (d). Relaxation time}

Multiply \eqref{eq:cont} by $N$ and sum. Shifting the index in the second term gives
\begin{equation}
\frac{d\langle N\rangle}{dt}=\sum_{N\ge1}J(N)=\langle g(N)\rangle-\langle r(N)\rangle .
\label{eq:mean}
\end{equation}
Let the system start with a mean displacement $y=\langle N\rangle-N_0$ of order $\sqrt\Omega$ and a spread of the same order. Expansion of the rates about $N_0$ gives
\begin{equation}
\frac{dy}{dt}=-(r'_0-g'_0)\,y+O(1).
\end{equation}
The leading term is of order $\sqrt\Omega$, so to leading order $y$ decays as $e^{-t/\tau}$ with
\begin{equation}
\boxed{\;\tau=\frac{1}{r'(N_0)-g'(N_0)},\qquad \langle\delta N^2\rangle=g_0\,\tau\;}
\label{eq:tau}
\end{equation}
This is the Burgess generation--recombination theorem. Equilibrium was not used, so it holds for a driven steady state that satisfies premises 1--4.

\subsection*{Part (e). Illustration: Auger-limited recombination}

Consider a model element of n-type Hg$_{1-x}$Cd$_x$Te with composition $x=$ 0.2 at 200 K. It is a cube of side 500 nm and volume $V$, with uniform carrier densities and no exchange of carriers with its surroundings. The model rests on these assumptions:
\begin{itemize}
\item Recombination occurs by the process in which two electrons and one hole meet and one electron carries off the energy. The assumed coefficient is $C=$ 10⁻²⁶ cm$^6$ s$^{-1}$.
\item The reverse process is impact ionisation by an electron. Carriers are non-degenerate, with an assumed intrinsic density $n_i=$ 7 × 10¹⁵ cm$^{-3}$. The temperature enters through $C$ and $n_i$, which light leaves unchanged.
\item The assumed donor density is $N_d=$ 10¹⁶ cm$^{-3}$. All donors are ionised, so the element holds $D=N_dV=$ 1250 more electrons than holes.
\item Light creates single pairs independently, at a constant assumed rate per volume $G=$ 10²² cm$^{-3}$ s$^{-1}$.
\end{itemize}

\emph{Rates.} Let $N$ now count the holes; the electron number is $N+D$. Electrons and holes appear and vanish in pairs, so both numbers have the same fluctuation $\delta N$. Counting distinct pairs of electrons gives
\begin{equation}
r(N)=\frac{C}{V^2}(N+D)(N+D-1)N,\qquad g(N)=Cn_i^2(N+D)+GV .
\label{eq:auger}
\end{equation}
The factor $Cn_i^2$ follows from dark equilibrium. There the process balances its reverse, $Cn^2p=\kappa n$, and $np=n_i^2$, so the ionisation rate per electron is $\kappa=Cn_i^2$.

\emph{Premises.} Let $\Omega$ be $V$ in units of a fixed reference volume, at fixed densities; then \eqref{eq:scale} holds. With $b=GV/(Cn_i^2)$ the ratio of rates is
\begin{equation}
\frac{g(k-1)}{r(k)}=\frac{(n_iV)^2}{k(k+D)}\left[1+\frac{b}{k+D-1}\right].
\label{eq:ratio}
\end{equation}
It decreases steadily with $k$. In the large-volume limit it falls from infinity to zero as the hole density rises, and so passes through one once, with a negative slope. Premises 3 and 4 are met.

\emph{Steady state.} Let $p=N_0/V$ and $n=p+N_d$. To leading order $g_0=r_0$ reads
\begin{equation}
C\,n\,(np-n_i^2)=G .
\label{eq:steady}
\end{equation}
The slopes are $r'_0=C(n^2+2np)$ and $g'_0=Cn_i^2$, and the common rate is $g_0=Cn^2pV$. Equations \eqref{eq:burgess} and \eqref{eq:tau} become
\begin{equation}
\tau=\frac{1}{C\,(n^2+2np-n_i^2)},\qquad
\langle\delta N^2\rangle=\frac{V\,n^2p}{n^2+2np-n_i^2}.
\label{eq:result}
\end{equation}
In the dark $np=n_i^2$, and the variance reduces to $V\,np/(n+p)$, in which $C$ has cancelled.

\emph{Numbers.} Solving \eqref{eq:steady} for $p$ without and with light, and inserting the result in \eqref{eq:result}, gives

\begin{center}
\begin{tabular}{lll}
\hline
Quantity & Dark & Illuminated\\
\hline
$n$ (cm$^{-3}$) & 1.36 × 10¹⁶ & 1.66 × 10¹⁶\\
$p$ (cm$^{-3}$) & 3.60 × 10¹⁵ & 6.59 × 10¹⁵\\
$N_0$ (holes) & 450 & 824\\
$g_0$ (s$^{-1}$) & 8.33 × 10⁸ & 2.27 × 10⁹\\
$\tau$ (s) & 4.27 × 10⁻⁷ & 2.25 × 10⁻⁷\\
$\langle\delta N^2\rangle=g_0\tau$ & 356 & 510\\
\hline
\end{tabular}
\end{center}

Light shortens the relaxation time of this model element but raises the variance, because $g_0$ grows by the larger factor. The standard deviation under illumination is 22.6 carriers.

\emph{Check against the stationary law.} For the rates \eqref{eq:auger} the product \eqref{eq:product} is
\begin{equation}
\frac{P(N)}{P(0)}=(n_iV)^{2N}\,
\frac{\Gamma(N+D+b)\,\Gamma(D)\,\Gamma(D+1)}{\Gamma(D+b)\,\Gamma(N+D)\,\Gamma(N+1)\,\Gamma(N+D+1)} .
\label{eq:closed}
\end{equation}
Direct summation of \eqref{eq:closed} under illumination, over a window extending more than 10 standard deviations to each side of $N_0$, gives a variance of 510. This agrees with $g_0\tau$ to better than 1 percent.

\emph{Role of the driven state.} Inserting the illuminated densities in the dark formula $V\,np/(n+p)$ would give 589, which is too large. The reason is visible in \eqref{eq:result}: under light $np>n_i^2$, so the denominator $n^2+2np-n_i^2$ exceeds the value $n^2+np$ that the dark formula implies. The variance of the illuminated model element is therefore $\langle\delta N^2\rangle=g_0\tau=$ 510.